# The Kennedy-O'Brien relation: donor profiles from equilibrium electron profiles: a numerical check

```python
"""
Test of the Kennedy-O'Brien relation
    N(x) = n(x) - A d^2 ln n / dx^2,    A = eps kT / q^2,
n: equilibrium electron density, N: net ionised donor density,
eps: permittivity, q: elementary charge, kT: thermal energy.
Densities are in cm^-3, grid positions in nm, potentials in V.
The reduced potential psi equals (Fermi level - conduction edge)/kT,
apart from an optional doping-induced shift of the conduction edge.
The C-V sweep assumes that holes are extracted by the contact.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.special import erf

# Rough typical parameters for silicon and a Schottky contact.
temperature = 300.0
eps_relative = 11.7
mass_long, mass_trans, valleys = 0.98, 0.19, 6
barrier = 0.70
donor_depth = 0.045
edge_shift = 0.003
intrinsic_density = 1.0e10
mobility = 800.0
richardson = 110.0
avalanche_prefactor, avalanche_field = 7.0e5, 1.2e6

q = sc.e
kT = sc.k * temperature
Vt = kT / q
eps = eps_relative * sc.epsilon_0 / 100.0          # F/cm
A = eps * Vt / q                                   # 1/cm
A_nm = A * 1e14                                    # cm^-3 nm^2
mass_dos = (valleys**2 * mass_long * mass_trans**2) ** (1 / 3)
Nc = 2 * (mass_dos * sc.m_e * kT / (2 * np.pi * sc.hbar**2)) ** 1.5 * 1e-6

h = 0.5
x = np.arange(0.0, 800.0 + h / 2, h)
N_low, N_high, center, width = 1e16, 1e17, 400.0, 20.0
step_shape = 0.5 * (1 + erf((x - center) / (np.sqrt(2) * width)))
donors = N_low + (N_high - N_low) * step_shape


def electron_density(eta, degenerate=False):
    """Return density and its derivative with respect to eta."""
    z = np.exp(eta)
    if not degenerate:
        return Nc * z, Nc * z
    value = z - z**2 / 2**1.5 + z**3 / 3**1.5
    slope = z - 2 * z**2 / 2**1.5 + 3 * z**3 / 3**1.5
    return Nc * value, Nc * slope


def solve_poisson(doping, contact=None, start=None, degenerate=False,
                  depth=None, shift=0.0):
    """Newton solution; zero field at ends unless a contact is given."""
    B = A_nm / h**2
    psi = np.log(doping / Nc) - shift if start is None else start.copy()
    if contact is not None:
        psi[0] = contact
    weight = np.ones(len(psi))
    weight[[0, -1]] = 0.5
    for _ in range(300):
        eta = psi + shift
        n, dn = electron_density(eta, degenerate)
        if depth is None:
            occupied = np.zeros_like(eta)
        else:
            occupied = 2 * np.exp(eta + depth / Vt)
        ionised = doping / (1 + occupied)
        d_ionised = -doping * occupied / (1 + occupied)**2
        residual = weight * (ionised - n)
        difference = np.diff(psi)
        residual[:-1] += B * difference
        residual[1:] -= B * difference
        bands = np.zeros((3, len(psi)))
        bands[0, 1:] = B
        bands[2, :-1] = B
        bands[1] = weight * (d_ionised - dn) - 2 * B
        bands[1, [0, -1]] += B
        if contact is not None:
            residual[0] = 0.0
            bands[0, 1] = 0.0
            bands[1, 0] = -B
        change = solve_banded((1, 1), bands, -residual)
        psi += change
        if np.max(np.abs(change)) < 1e-7:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    eta = psi + shift
    n = electron_density(eta, degenerate)[0]
    if depth is not None:
        ionised = doping / (1 + 2 * np.exp(eta + depth / Vt))
    else:
        ionised = doping.copy()
    return psi, n, ionised


def recover(n, indices, stride):
    """Apply the relation with sampling distance stride*h."""
    log_n = np.log(n)
    curvature = (log_n[indices + stride] - 2 * log_n[indices]
                 + log_n[indices - stride]) / (stride * h)**2
    return n[indices] - A_nm * curvature


def cv_profile(doping, bending):
    """Simulate a quasi-static C-V sweep, with removed-charge centroids."""
    psi, _, _ = solve_poisson(doping)
    bulk = psi[-1]
    weight = np.ones(len(x))
    weight[[0, -1]] = 0.5
    capacitance, centroids = [], []
    old_n = None
    for k, value in enumerate(bending):
        psi, n, _ = solve_poisson(doping, bulk - value / Vt, psi)
        if old_n is not None:
            removed = weight * (old_n - n)
            sheet = np.sum(removed) * h * 1e-7
            capacitance.append(q * sheet / (value - bending[k - 1]))
            centroids.append(np.sum(x * removed) / np.sum(removed))
        old_n = n
    capacitance = np.array(capacitance)
    depth_mid = eps / capacitance * 1e7
    bias_mid = 0.5 * (bending[1:] + bending[:-1])
    slope = np.diff(capacitance**-2) / np.diff(bias_mid)
    density = 2 / (q * eps * slope)
    depth_node = 0.5 * (depth_mid[1:] + depth_mid[:-1])
    return (depth_node, density, capacitance, depth_mid,
            np.array(centroids), psi, n)


# Density-of-states integral against its nondegenerate expansion.
eta_test = np.log(N_high / Nc)
integral = quad(lambda t: 2 / np.sqrt(np.pi) * np.sqrt(t)
                * np.exp(eta_test - t) / (1 + np.exp(eta_test - t)),
                0, 60, epsabs=1e-13, epsrel=1e-10, limit=200)[0]
series = electron_density(eta_test, True)[0] / Nc
assert abs(series / integral - 1) < 1e-6
degeneracy_loss = 1 - integral / np.exp(eta_test)
assert abs(degeneracy_loss / (np.exp(eta_test) / 2**1.5) - 1) < 0.01

# Donor-free electron layer: double integration of Poisson's equation.
offset, probe = 20.0, 35.0
layer = lambda t: 2 * A_nm / (t + offset)**2
total = quad(layer, 0, np.inf)[0]
moment = quad(lambda t: (probe - t) * layer(t), 0, probe)[0]
potential = q / eps * 1e-14 * (moment - probe * total)
assert abs(potential / (Vt * np.log(layer(probe) / layer(0))) - 1) < 1e-7

# Response to a weak periodic donor ripple.
period, ripple = 200.0, 1e-3
x_half = np.arange(0, period / 2 + h / 2, h)
ripple_donors = N_low * (1 + ripple * np.cos(2 * np.pi * x_half / period))
_, ripple_n, _ = solve_poisson(ripple_donors)
response = (ripple_n[0] - ripple_n[-1]) / (2 * N_low * ripple)
debye_low = np.sqrt(A_nm / N_low)
debye_high = np.sqrt(A_nm / N_high)
response_formula = 1 / (1 + (2 * np.pi * debye_low / period)**2)
assert abs(response / response_formula - 1) < 1e-3

# Equilibrium profile and recovery of the known donors.
psi_eq, n_eq, _ = solve_poisson(donors)
window = np.arange(round(300 / h), round(460 / h) + 1)
true_window = donors[window]
recovered = recover(n_eq, window, 2)
relative = lambda values: np.max(np.abs(values / true_window - 1))
raw_error = relative(n_eq[window])
errors = [relative(recover(n_eq, window, s)) for s in (2, 10, 20)]
assert errors[0] < 0.002
assert raw_error > 0.1
potential_step = Vt * (psi_eq[-1] - psi_eq[0])
assert abs(potential_step / (Vt * np.log(N_high / N_low)) - 1) < 0.002

# Noise amplification by random sampling at the centre of the step.
rng = np.random.default_rng(17)
noise = 0.001
middle = round(center / h)
noise_results = []
for stride in (4, 20):
    local = n_eq[[middle - stride, middle, middle + stride]]
    sample = local * (1 + noise * rng.standard_normal((60000, 3)))
    logs = np.log(sample)
    B = A_nm / (stride * h)**2
    estimates = sample[:, 1] - B * (logs[:, 0] - 2 * logs[:, 1] + logs[:, 2])
    measured = np.std(estimates)
    predicted = noise * np.sqrt((local[1] + 2 * B)**2 + 2 * B**2)
    assert abs(measured / predicted - 1) < 0.02
    noise_results.append(measured)

# Capacitance formula on uniform doping, then on the graded profile.
built_in = barrier - Vt * np.log(Nc / N_high)
uniform = cv_profile(np.full_like(x, N_low), 0.55 + 0.02 * np.arange(6))
assert np.max(np.abs(uniform[1] / N_low - 1)) < 0.001
reverse_bias = np.linspace(0, 6, 301)
depth_cv, N_cv, cap, depth_mid, centroid, psi_end, n_end = cv_profile(
    donors, built_in + reverse_bias)
assert np.max(np.abs(centroid / depth_mid - 1)) < 1e-4
assert np.all(np.diff(depth_cv) > 0) and np.all(N_cv > 0)
assert depth_cv[0] < 295 and depth_cv[-1] > 465
log_cv = CubicSpline(depth_cv, np.log(N_cv))
positions = x[window]
cv_window = np.exp(log_cv(positions))
cv_step = 5.0
cv_curvature = (log_cv(positions + cv_step) - 2 * log_cv(positions)
                + log_cv(positions - cv_step)) / cv_step**2
cv_corrected = cv_window - A_nm * cv_curvature
rms = lambda a, b: np.sqrt(np.mean((a / b - 1)**2))

# Effects omitted by the ideal equilibrium relation.
_, n_deg, _ = solve_poisson(donors, degenerate=True)
degenerate_error = np.max(np.abs(
    recover(n_deg, window, 2) - recovered) / true_window)
_, n_ion, ionised = solve_poisson(donors, depth=donor_depth)
recovered_ion = recover(n_ion, window, 2)
assert np.max(np.abs(recovered_ion / ionised[window] - 1)) < 0.002
ionisation_error = relative(recovered_ion)
assert ionisation_error > 0.01
_, n_shift, _ = solve_poisson(donors, shift=edge_shift / Vt * step_shape)
shift_error = np.max(np.abs(
    recover(n_shift, window, 2) - recovered) / true_window)
second = lambda f: np.gradient(np.gradient(f, h), h)
quantum_length2 = sc.hbar**2 / (6 * mass_trans * sc.m_e * kT) * 1e18
root_n = np.sqrt(n_eq)
quantum_log = quantum_length2 * second(root_n) / root_n
quantum_error = np.max(np.abs(A_nm * second(quantum_log)[window])
                       / true_window)
hole_ratio = np.max(intrinsic_density**2 / n_eq[window] / true_window)

# Contact and high-field estimates at the largest reverse bias.
field = Vt * np.gradient(psi_end, h * 1e-7)
peak_field = np.max(np.abs(field))
safe_field = np.maximum(np.abs(field), 1e3)
avalanche = np.sum(avalanche_prefactor
                   * np.exp(-avalanche_field / safe_field)) * h * 1e-7
tunnel_exponent = ((q * sc.hbar * peak_field * 100)**2
                   / (24 * mass_trans * sc.m_e * kT**3))
image_lowering = np.sqrt(q * peak_field / (4 * np.pi * eps))
leakage = (richardson * temperature**2
           * np.exp(-(barrier - image_lowering) / Vt + tunnel_exponent))
populated = n_end > 1e-3 * donors
fermi_drop = np.sum(leakage / (q * mobility * n_end[populated])) * h * 1e-7

print(f"Temperature: {temperature:.0f} K; kT/q: {Vt:.5f} V")
print(f"Relative permittivity: {eps_relative:.1f}")
print(f"A = eps kT/q^2: {A:.4e} cm^-1")
print(f"Effective density of states Nc: {Nc:.3e} cm^-3")
print(f"Donor limits: {N_low:.1e}, {N_high:.1e} cm^-3")
print(f"Step centre, Gaussian width: {center:.0f}, {width:.0f} nm")
print(f"Debye lengths, low and high side: {debye_low:.2f}, {debye_high:.2f} nm")
print(f"Equilibrium potential step: {potential_step:.5f} V")
print(f"Ripple period: {period:.0f} nm; relative amplitude: {ripple:.3f}")
print(f"Ripple response, solved and formula: {response:.5f}, "
      f"{response_formula:.5f}")
print("Profiles in 1e16 cm^-3; relation sampled at 1 nm, C-V at 5 nm")
print("x/nm   donors  electrons recovered   N_CV  corrected_N_CV")
for location in range(300, 461, 20):
    j = round((location - 300) / h)
    values = (true_window[j], n_eq[window][j], recovered[j],
              cv_window[j], cv_corrected[j])
    print(f"{location:4d} " + " ".join(f"{v / 1e16:9.4f}" for v in values))
print("All profile deviations below: depth window 300 to 460 nm")
print(f"Largest error taking electrons as donors: {100 * raw_error:.2f} %")
for spacing, error in zip((1, 5, 10), errors):
    print(f"Largest recovery error at {spacing} nm: {100 * error:.3f} %")
print(f"Relative noise per density sample: {100 * noise:.2f} %")
for spacing, error in zip((2, 10), noise_results):
    print(f"Recovered noise at {spacing} nm, step centre: {error:.3e} cm^-3")
print(f"RMS N_CV versus electrons: {100 * rms(cv_window, n_eq[window]):.2f} %")
print(f"RMS N_CV versus donors: {100 * rms(cv_window, true_window):.2f} %")
print(f"RMS corrected N_CV versus donors: "
      f"{100 * rms(cv_corrected, true_window):.2f} %")
print(f"Barrier, built-in bending: {barrier:.2f}, {built_in:.4f} V")
print(f"Reverse bias range: {reverse_bias[0]:.1f} to {reverse_bias[-1]:.1f} V")
print(f"C in first and last bias steps: {cap[0] * 1e9:.2f}, {cap[-1] * 1e9:.2f} nF/cm^2")
print(f"Depth eps/C in first and last bias steps: {depth_mid[0]:.1f}, {depth_mid[-1]:.1f} nm")
print(f"Largest degeneracy error: {100 * degenerate_error:.3f} %")
print(f"Donor ionisation energy (rough): {1000 * donor_depth:.0f} meV")
print(f"Largest unionised-donor error: {100 * ionisation_error:.2f} %")
print(f"Band-edge shift across step (rough, linear in donor density): {1000 * edge_shift:.1f} meV")
print(f"Largest band-shift error: {100 * shift_error:.2f} %")
print(f"Largest quantum error, estimate: {100 * quantum_error:.2f} %")
print(f"Largest hole/donor ratio at equilibrium: {hole_ratio:.2e}")
print(f"Peak field at largest bias: {peak_field / 1e6:.4f} MV/cm")
print(f"Avalanche integral, rough coefficients: {avalanche:.3e}")
print(f"Tunnelling factor on leakage, triangular-barrier exponent only: {np.exp(tunnel_exponent):.3f}")
print(f"Image-force barrier lowering: {image_lowering:.4f} V")
print(f"Leakage estimate: {leakage:.2e} A/cm^2")
print(f"Quasi-Fermi drop at largest bias where n > 0.001 N: {fermi_drop:.2e} V")
print("all good")
```

Printed output:

```
Temperature: 300 K; kT/q: 0.02585 V
Relative permittivity: 11.7
A = eps kT/q^2: 1.6715e+05 cm^-1
Effective density of states Nc: 2.832e+19 cm^-3
Donor limits: 1.0e+16, 1.0e+17 cm^-3
Step centre, Gaussian width: 400, 20 nm
Debye lengths, low and high side: 40.88, 12.93 nm
Equilibrium potential step: 0.05952 V
Ripple period: 200 nm; relative amplitude: 0.001
Ripple response, solved and formula: 0.37740, 0.37739
Profiles in 1e16 cm^-3; relation sampled at 1 nm, C-V at 5 nm
x/nm   donors  electrons recovered   N_CV  corrected_N_CV
 300    1.0000    1.1489    1.0000    1.1777    1.0321
 320    1.0003    1.2584    1.0003    1.2970    1.0668
 340    1.0121    1.4689    1.0121    1.5107    1.1452
 360    1.2048    1.9156    1.2048    1.9227    1.3599
 380    2.4279    2.9357    2.4281    2.7975    2.1275
 400    5.5000    4.9837    5.4999    4.6954    4.8407
 420    8.5721    7.5702    8.5719    7.5350    8.7519
 440    9.7952    9.2317    9.7953    9.3791   10.0477
 460    9.9879    9.8153    9.9879    9.9126   10.0810
All profile deviations below: depth window 300 to 460 nm
Largest error taking electrons as donors: 59.67 %
Largest recovery error at 1 nm: 0.009 %
Largest recovery error at 5 nm: 0.298 %
Largest recovery error at 10 nm: 1.186 %
Relative noise per density sample: 0.10 %
Recovered noise at 2 nm, step centre: 1.026e+16 cm^-3
Recovered noise at 10 nm, step centre: 4.517e+14 cm^-3
RMS N_CV versus electrons: 3.16 %
RMS N_CV versus donors: 30.83 %
RMS corrected N_CV versus donors: 9.27 %
Barrier, built-in bending: 0.70, 0.5540 V
Reverse bias range: 0.0 to 6.0 V
C in first and last bias steps: 41.92, 21.66 nF/cm^2
Depth eps/C in first and last bias steps: 247.1, 478.2 nm
Largest degeneracy error: 0.027 %
Donor ionisation energy (rough): 45 meV
Largest unionised-donor error: 3.67 %
Band-edge shift across step (rough, linear in donor density): 3.0 meV
Largest band-shift error: 5.90 %
Largest quantum error, estimate: 0.19 %
Largest hole/donor ratio at equilibrium: 8.70e-13
Peak field at largest bias: 0.1829 MV/cm
Avalanche integral, rough coefficients: 1.382e-02
Tunnelling factor on leakage, triangular-barrier exponent only: 1.382
Image-force barrier lowering: 0.0474 V
Leakage estimate: 1.49e-04 A/cm^2
Quasi-Fermi drop at largest bias where n > 0.001 N: 5.39e-09 V
all good
```
